\section*{The Generation-Recombination Noise Spectrum from Linear Carrier-Number Relaxation}

\section{The form fixed by dimensions and symmetry}

Let $N(t)$ be a fluctuating number of carriers in a steady state, and let $\Delta N=N-\langle N\rangle$. Suppose that its fluctuations are described by two quantities, the variance $v=\langle\Delta N^2\rangle$ and one relaxation time $\tau$. A spectral density per hertz is a squared number divided by a frequency, so it has the dimension of time. It is also quadratic in $\Delta N$. At angular frequency $\omega=2\pi f$ it must therefore be
\begin{equation}
S_N(f)=v\,\tau\,\Phi(\omega\tau),
\label{eq:form}
\end{equation}
with $\Phi$ a dimensionless function. In a steady state the correlation at lag $s$ equals that at lag $-s$, so $\Phi$ is even. If the density over positive frequencies is to add up to the variance, then with $x=\omega\tau$
\begin{equation}
\int_0^\infty S_N\,df=\frac{v}{2\pi}\int_0^\infty\Phi(x)\,dx=v
\quad\Longrightarrow\quad \int_0^\infty\Phi(x)\,dx=2\pi .
\label{eq:norm}
\end{equation}
The shape of $\Phi$ needs dynamics. Linear relaxation gives $\Phi(x)=4/(1+x^2)$, whose integral is $4\cdot\pi/2=2\pi$, as required.

\section{Assumptions and theorem}

The spectrum is defined from a record of length $T$:
\begin{equation}
X_T(\omega)=\int_0^T\Delta N(t)e^{-i\omega t}dt,\qquad
S_N(f)=\lim_{T\to\infty}\frac{2}{T}\,\langle|X_T(\omega)|^2\rangle,\quad f>0 .
\label{eq:def}
\end{equation}
The factor 2 follows from Parseval's theorem. The mean square of the record is $T^{-1}\int_{-\infty}^{\infty}|X_T|^2df$, and for real $\Delta N$ the negative frequencies contribute as much as the positive ones. The two-sided density per hertz is half of $S_N$; the one-sided density per unit angular frequency is $S_N/2\pi$.

\paragraph{Theorem.} Let $N(t)$ be stationary with finite variance $v$, and let its conditional mean relax linearly from every present value $x$ of the deviation:
\begin{equation}
\langle\Delta N(t+s)\,|\,\Delta N(t)=x\rangle=x\,e^{-s/\tau},\qquad s\ge0,\ \tau>0.
\label{eq:reg}
\end{equation}
Then, for $f>0$,
\begin{equation}
S_N(f)=\frac{4v\tau}{1+\omega^2\tau^2},\qquad \int_0^\infty S_N\,df=v .
\label{eq:main}
\end{equation}

\section{Proof}

\paragraph{Lemma 1 (correlation).} Under the assumptions of the theorem, $C(s)=\langle\Delta N(t+s)\Delta N(t)\rangle=v\,e^{-|s|/\tau}$.

\emph{Proof.} For $s\ge0$, average first at fixed $\Delta N(t)=x$, then over $x$:
\begin{equation}
C(s)=\langle x\cdot x\,e^{-s/\tau}\rangle=v\,e^{-s/\tau}.
\end{equation}
For negative lag, stationarity allows both times to be shifted by $s$, so $C(-s)=\langle\Delta N(t-s)\Delta N(t)\rangle=\langle\Delta N(t)\Delta N(t+s)\rangle=C(s)$.

\paragraph{Lemma 2 (finite record).} With $a=1/\tau+i\omega$,
\begin{equation}
\frac{2}{T}\langle|X_T|^2\rangle=4v\,\mathrm{Re}\left[\frac1a-\frac{1-e^{-aT}}{a^2T}\right].
\label{eq:finite}
\end{equation}

\emph{Proof.} Write the squared modulus as a double integral over $t$ and $t'$. Its integrand depends on $s=t-t'$, and a given $s$ occurs over a length $T-|s|$ of the square. Hence
\begin{align}
\frac2T\langle|X_T|^2\rangle
&=2\int_{-T}^{T}\left(1-\frac{|s|}{T}\right)C(s)e^{-i\omega s}ds\nonumber\\
&=4v\,\mathrm{Re}\int_0^T\left(1-\frac sT\right)e^{-as}ds .
\end{align}
The second line uses the evenness of $C$: the lags $s$ and $-s$ give complex-conjugate terms. The two integrals needed are
\begin{align}
\int_0^Te^{-as}ds&=\frac{1-e^{-aT}}{a},\\
\int_0^Ts\,e^{-as}ds&=-\frac{Te^{-aT}}{a}+\frac{1-e^{-aT}}{a^2}.
\end{align}
Subtracting $1/T$ times the second from the first cancels $e^{-aT}/a$ and leaves Eq.~\eqref{eq:finite}.

\paragraph{Proof of the theorem.} Since $\mathrm{Re}\,a=1/\tau>0$, the last term in Eq.~\eqref{eq:finite} vanishes as $T\to\infty$. The rest is
\begin{equation}
S_N=4v\,\mathrm{Re}\frac{1}{1/\tau+i\omega}
=4v\,\frac{1/\tau}{1/\tau^2+\omega^2}
=\frac{4v\tau}{1+\omega^2\tau^2}.
\end{equation}
Its integral is $(4v/2\pi)\int_0^\infty dx/(1+x^2)=(4v/2\pi)(\pi/2)=v$. This completes the proof.

\paragraph{Remark (length of the record).} For $T\gg\tau$ the exponential in Eq.~\eqref{eq:finite} is negligible, and $\mathrm{Re}\,a^{-2}=\tau^2(1-\omega^2\tau^2)/(1+\omega^2\tau^2)^2$. The error relative to the limiting spectrum is then
\begin{equation}
-\frac{\tau}{T}\,\frac{1-\omega^2\tau^2}{1+\omega^2\tau^2}.
\end{equation}
At $\omega\tau=0.5$ its magnitude is $0.6\,\tau/T$: 3.0\% for $T=20\tau$ and 1.5\% for $T=40\tau$. Direct evaluation of the double time integral gives the same two percentages.

\section{Generation and recombination rates}

The theorem takes $v$ and $\tau$ as given. Both follow from the rates. Let $N$ rise by one at rate $g(N)$ and fall by one at rate $r(N)$, the rates depending on the present $N$ and on nothing earlier. Such a process is Markov.

\paragraph{Proposition 1 (linear rates).} Let $g$ and $r$ be linear in $N$ over its allowed range, with $r'-g'>0$, and let a steady state with finite variance exist. Then Eq.~\eqref{eq:reg} holds, and
\begin{equation}
\frac1\tau=r'-g',\qquad v=g_0\tau,\qquad g_0=\langle g\rangle=\langle r\rangle .
\label{eq:rates}
\end{equation}

\emph{Proof.} In a short time $dt$ the expected change of $N$ is $(g-r)dt$. In the steady state $\langle g\rangle=\langle r\rangle$, so the linear function $g-r$ vanishes at $\langle N\rangle$, and $g-r=-(r'-g')\Delta N=-\Delta N/\tau$. Given the value $x$ at time $t$, the conditional mean $m(s)$ of the deviation obeys $dm/ds=-m/\tau$ with $m(0)=x$. Its solution is Eq.~\eqref{eq:reg}.

For the variance, a generation event changes $\Delta N^2$ by $2\Delta N+1$ and a recombination event by $-2\Delta N+1$. Therefore
\begin{equation}
\frac{d}{dt}\langle\Delta N^2\rangle
=\langle2\Delta N(g-r)\rangle+\langle g+r\rangle
=-\frac{2v}{\tau}+2g_0 .
\end{equation}
This is zero in the steady state, so $v=g_0\tau$.

\paragraph{Remark (random forcing).} The same spectrum follows without the correlation function. Write $d\Delta N/dt=-\Delta N/\tau+\xi(t)$. The increment $\xi\,dt$ has zero mean given the past, so increments at different times are uncorrelated. To first order in $dt$ its mean square is $\langle g+r\rangle dt=2g_0\,dt$, because each event changes $N$ by one. The one-sided density of $\xi$ is twice this coefficient, $4g_0$. Fourier transformation multiplies $\Delta N$ by $i\omega+1/\tau$; the end points of the record add terms that vanish after division by $T$. Hence
\begin{equation}
S_N=\frac{4g_0}{\omega^2+1/\tau^2}=\frac{4g_0\tau^2}{1+\omega^2\tau^2},
\label{eq:lang}
\end{equation}
which is Eq.~\eqref{eq:main} with $v=g_0\tau$.

\paragraph{Corollary (independent traps).} Let $M$ identical traps each capture a carrier after a mean time $\tau_c$ when empty and emit it after a mean time $\tau_e$ when filled, with constant rates. The filled number $n$ has gain $(M-n)/\tau_c$ and loss $n/\tau_e$, so
\begin{equation}
\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e},\qquad
F=\frac{\langle n\rangle}{M}=\frac{\tau_e}{\tau_c+\tau_e}.
\label{eq:trap}
\end{equation}
The mean capture rate is $g_0=M(1-F)/\tau_c$, and $\tau/\tau_c=F$. Thus $v=g_0\tau=MF(1-F)$. The noise vanishes when the traps are all full or all empty, and at fixed $\tau$ it is largest for $F=1/2$.

\section{Limits and failures}

\paragraph{Low and high frequency.} For $\omega\tau\ll1$ the spectrum is a plateau $4v\tau$: slow relaxation concentrates the variance at low frequency. For $\omega\tau\gg1$ it becomes $4v/(\omega^2\tau)=4g_0/\omega^2$. This tail depends on the event rate alone, since there is little relaxation within one period. The density falls to half its plateau at the corner frequency $f_c=1/(2\pi\tau)$, and half of the variance lies below $f_c$, because $\int_0^1dx/(1+x^2)=\pi/4$.

\paragraph{Nonlinear rates.} For smooth nonlinear rates, let $g(N_0)=r(N_0)=g_0$ and expand about $N_0$. With $y=N-N_0$,
\begin{equation}
g-r=-\frac{y}{\tau}+\frac12(g''-r'')y^2+\ldots,\qquad \frac1\tau=r'(N_0)-g'(N_0).
\end{equation}
If $\tau>0$ and the number stays near this one stable point, the theorem applies to leading order in small fluctuations. If the rates allow a second stable point, rare jumps between the two can add much stronger noise at low frequency. For constant generation and pair recombination $r=\rho N^2$, one has $g_0=\rho N_0^2$, $\tau=1/(2\rho N_0)$ and $v=g_0\tau=N_0/2$, so the relative variance is $v/N_0^2=1/(2N_0)$. The master equation was solved with $\tau$ held fixed at $\omega\tau=0.3$, 1 and 3. The largest deviation at these three frequencies, relative to the Lorentzian, is 0.19\% for $N_0=50$ and 0.05\% for $N_0=200$; toward zero frequency it is about a third larger. The fourfold fall is consistent with an error proportional to $1/N_0$.

\paragraph{Two relaxation times.} Linear decay of an average after one special preparation does not suffice. Take two independent traps, each with variance $1/4$, and relaxation times 1 and 10 in some unit. If the fast trap alone is displaced, the mean total decays as a single exponential. Yet
\begin{equation}
C(s)=\tfrac14e^{-|s|}+\tfrac14e^{-|s|/10},
\end{equation}
so the spectrum is a sum of two Lorentzians. Equation~\eqref{eq:reg} fails: when both traps are filled, the deviation is $x=1$, and its conditional mean decays as $\tfrac12e^{-s}+\tfrac12e^{-s/10}$, which is not a single exponential. At $\omega=1$ the sum is $1/2+10/101=0.599$. One Lorentzian with the same total variance and the same plateau has $\tau=5.5$ and gives $11/31.25=0.352$, which is 0.59 of the true value.

\paragraph{Many relaxation times.} Let independent traps have total variance $v$, spread evenly in $\ln\tau$ between $\tau_1$ and $\tau_2$. With $\Lambda=\ln(\tau_2/\tau_1)$,
\begin{align}
S_N&=\frac{1}{\Lambda}\int_{\tau_1}^{\tau_2}\frac{4v\tau}{1+\omega^2\tau^2}\frac{d\tau}{\tau}\nonumber\\
&=\frac{4v}{\omega\Lambda}\left[\arctan\omega\tau_2-\arctan\omega\tau_1\right].
\end{align}
For $1/\tau_2\ll\omega\ll1/\tau_1$ the bracket tends to $\pi/2$, and $S_N\simeq v/(f\Lambda)$. Lorentzians with equal weight per unit $\ln\tau$ thus add up to $1/f$ noise in this frequency range.

\section{One oxide trap in a small transistor}

Consider an n-channel Si/SiO$_2$ transistor at 300 K with a gate of 100 nm by 100 nm, a 5 nm oxide and an overdrive of 0.5 V. One trap lies 1 nm inside the oxide, with $\tau_c=2$ ms and $\tau_e=3$ ms. These are rough model values. Equation~\eqref{eq:trap} gives
\begin{equation}
\tau=\frac{2\times3}{2+3}\ \mathrm{ms}=1.2\ \mathrm{ms},\qquad
F=\frac35,\qquad F(1-F)=0.24 .
\end{equation}
In equilibrium $F/(1-F)=\exp[-(E-E_F)/kT]$, where $E$ is an effective trap free energy that includes the counting of trap states. Thus $E-E_F=kT\ln(\tau_c/\tau_e)=-0.010$ eV: the trap is close to the Fermi level, as strong switching noise requires.

The diffusion time over the gate length, about 13 ps, is a rough upper estimate of the time in which the channel exchanges electrons with its contacts. The channel therefore follows each change of trap charge, and $N$ now denotes the channel number averaged over this fast exchange. Treat gate and channel as conducting planes a distance $t$ apart, with the trap at distance $x$ from the channel. After averaging along the planes, the fields on the two sides of the charge satisfy $E_{\rm ch}x=E_{\rm g}(t-x)$, since both planes are held at fixed potential. The channel's share of the image charge is
\begin{equation}
\eta=\frac{E_{\rm ch}}{E_{\rm ch}+E_{\rm g}}=1-\frac xt=0.8 .
\end{equation}
Hence $\Delta N=-\eta\,\Delta n$. The sign drops out of the spectrum, and $v=\eta^2F(1-F)=0.64\times0.24=0.154$. The plateau and corner are
\begin{align}
4v\tau&=4\times0.1536\times1.2\times10^{-3}\ \mathrm{s}
=7.4\times10^{-4}\ \mathrm{Hz}^{-1},\\
f_c&=\frac{1}{2\pi\times1.2\ \mathrm{ms}}=133\ \mathrm{Hz}.
\end{align}
In atomic units, where $e=\hbar=m_e=1$, the plateau is $3.0\times10^{13}$. At 1000 Hz the density has fallen to $1.3\times10^{-5}$ Hz$^{-1}$.

A telegraph signal simulated with these capture and emission times, in 4000 segments of length $50\tau$, gave ratios to Eq.~\eqref{eq:main} of 1.006, 1.023, 1.012 and 1.000 at $\omega\tau\simeq0.5$, 1, 2 and 3. The expected statistical error is about $1/\sqrt{4000}=1.6\%$.

\paragraph{Current noise.} The oxide capacitance of 0.69 $\mu$F/cm$^2$ gives a mean channel number of about 216. With mobility 300 cm$^2$/Vs and drain bias 0.02 V the current is $I=2.07\ \mu$A. Suppose that the trap changes the current through the carrier number alone, and that the missing electrons are spread widely enough to lower the local density only slightly. Then $\Delta I/I=\Delta N/N$ and the plateau is
\begin{equation}
S_I=\left(\frac{I}{N}\right)^2 4v\tau
=\left(\frac{2.07\times10^{-6}\ \mathrm{A}}{215.5}\right)^2\frac{7.37\times10^{-4}}{\mathrm{Hz}}
=6.8\times10^{-20}\ \frac{\mathrm{A}^2}{\mathrm{Hz}} .
\end{equation}
The thermal noise of the channel, $1.7\times10^{-24}$ A$^2$/Hz, overtakes the trap noise above about 26 kHz.

\paragraph{Comparison with real devices.} A 5 nm oxide is thick for a logic transistor of this gate length, for which roughly 2 nm is more usual. The unchanged mobility is also a strong assumption. Let one charged trap in the gate area $A$ raise the inverse mobility $1/\mu$ by $\alpha/A$, with a rough scattering coefficient $\alpha=10^{-15}$ V\,s. The relative change of the current is then $\alpha\mu/A=3.0\times10^{-3}$ in magnitude, against $3.7\times10^{-3}$ from the number. For a trap that is neutral when empty the two steps add, and $S_I$ rises by a factor 3.3. For a trap that is neutral when filled they oppose and nearly cancel. The inputs give 0.04 of the former $S_I$, but this is the small remainder of two rough numbers: with $\alpha$ half as large it would be 0.36. In both cases the current still follows $n$ linearly, so the corner frequency stays the same. The channel is also not an ideal conducting plane. Its finite capacitance, estimated for a doping of $3\times10^{17}$ cm$^{-3}$ and a carrier depth of 1.5 nm, multiplies $S_N$ by 0.69. This lumped estimate counts one subband and assumes the depth; a self-consistent treatment of all valleys and subbands gives about 0.76, so the factor is known to about 0.1. It is one-dimensional and leaves out the influence of source and drain.

The local shape of the screening charge matters too. Directly below a trap that is negative when filled, at distance $x=1$ nm, an ideal plane would have to give up about $1/(2\pi x^2)=0.16$ electrons per nm$^2$, but the channel holds only 0.022. The missing electrons are therefore spread over a wider patch, in which the density can still drop strongly. Current must flow around such a patch, so the relative current step is larger than $\Delta N/N$, where $\Delta N$ is the number actually lost; this partly offsets the reduction by the finite capacitance. For a small round patch that is completely emptied it is twice as large. For a trap that is neutral when filled the inequality is reversed: the empty, positive trap gathers electrons, and a patch of raised density adds less to the current than its share of the number. The values of $S_I$ given here are rough for this reason as well.

Other effects are smaller here. The oxide field of 1.9 MV/cm is well below a rough breakdown field of 10 MV/cm. A rectangular-barrier estimate puts the tunnelling factor to the gate at about $10^{-13}$ of that to the channel. The thermal barrier for emission to the gate can be lower, because the gate Fermi level lies well below the trap; removing a barrier of 0.5 eV altogether would multiply the ratio by $2.5\times10^{8}$ and still leave it below $10^{-4}$. The drift velocity is 6\% of a rough saturation value. Temperature matters more: if both trap times share a rough activation energy of 0.5 eV, they are 23 times shorter at 358 K. At fixed $F$ and $\eta$ the corner then moves to about 3 kHz and the plateau of $S_N$ falls by the same factor of 23, while the variance is unchanged. The remaining inputs are in the program, and its output lists the main intermediate values.

\section*{Computed values}
\begin{verbatim}
Temperature: 300 K; thermal energy: 0.02585 eV
Gate length and width: 100 nm each
Oxide thickness: 5.0 nm; trap depth: 1.0 nm
Overdrive: 0.50 V; drain bias: 0.020 V
Mobility: 300 cm2/Vs
Capture time: 2.00 ms; emission time: 3.00 ms
Relaxation time: 1.200 ms
Filled fraction: 0.600
Occupation variance: 0.2400
Effective trap free energy minus Fermi level: -0.01048 eV
Oxide capacitance: 0.6906 uF/cm2
Mean channel carriers (charge-sheet): 215.5
Channel image fraction eta: 0.800
Carrier-number variance: 0.1536
Corner frequency: 132.63 Hz
Number-spectrum plateau: 7.3728e-04 1/Hz
Same plateau: 3.0480e+13 atomic time units
S_N at 10.00 Hz: 7.3311e-04 1/Hz
S_N at 132.63 Hz: 3.6864e-04 1/Hz
S_N at 1000.00 Hz: 1.2745e-05 1/Hz
Drain current: 2.072 uA
Number-only current plateau: 6.813e-20 A2/Hz
Thermal current noise: 1.716e-24 A2/Hz
Trap and thermal noise cross at: 26.42 kHz
Master-equation largest relative error: 3.3e-16
Spectrum integral / variance: 1.00000000
Finite-time error, T/tau=20: 3.00 %
Finite-time error, T/tau=40: 1.50 %
Simulation/formula at omega*tau=0.503: 1.006
Simulation/formula at omega*tau=1.005: 1.023
Simulation/formula at omega*tau=2.011: 1.012
Simulation/formula at omega*tau=3.016: 1.000
One-Lorentzian/two-time spectrum: 0.588
Pair-loss error, N0=50: 0.187 %
Pair-loss error, N0=200: 0.046 %
Rough doping: 3.0e+17 cm^-3
Rough carrier centroid: 1.5 nm
Channel (Fermi minus subband)/kT: -0.370
Inversion capacitance: 4.149 uF/cm2
Depletion capacitance: 0.167 uF/cm2
Finite-capacitance noise-power factor: 0.687
Oxide field: 1.86 MV/cm
Rough breakdown field: 10 MV/cm
Rough scattering coefficient: 1.0e-15 V s
Relative current step, number: 3.712e-03
Relative current step, scattering: 3.000e-03
Current-noise factor, steps add: 3.270
Current-noise factor, steps oppose: 0.037
Gate/channel tunnelling ratio: 1.8e-13
Contact diffusion time: 12.89 ps
Drift/rough saturation velocity: 0.060
Rough activation energy: 0.50 eV
Switching speedup at 358 K: 23.0
\end{verbatim}
